# Correct average coating mass does not prove uniform powder coverage

**The argument under review**

A report describes silica spheres, 500 nm in diameter, coated with Ga2O3 by atomic layer deposition (ALD). Cycles were added until chemical analysis of the dissolved powder gave 9.09 wt% Ga, the value calculated for a 5 nm coat. The report concludes that every sphere carries 5 nm, and offers three supports: repeated 10 mg samples agree within 2%, the surface area per gram has the value expected for coated spheres, and ALD growth is self-limiting, so no sphere can be overcoated.

The analysis may be entirely correct. The question is whether the conclusion follows from it, and whether the three supports repair it if it does not.

**What the analysis measures**

Take equal, smooth, dense spheres of core radius $R$ and core density $\rho_s$, with a compact coat of radial thickness $t$ and density $\rho_c$. The coat is the difference between two spheres, so its mass is

$$m=\frac{4\pi}{3}\rho_c\left[(R+t)^3-R^3\right].$$

Dividing by the core mass $M=\frac{4\pi}{3}\rho_sR^3$ gives

$$x=\frac{m}{M}=\frac{\rho_c}{\rho_s}\left[\left(1+\frac tR\right)^3-1\right].$$

With $R=250$ nm, $t=5$ nm, $\rho_c=5.0$ g/cm³ and $\rho_s=2.2$ g/cm³, this is $x=(5.0/2.2)(1.02^3-1)=0.1391$. A core of 143.99 fg carries 20.03 fg of coating.

The analysis dissolves $N$ particles together. If particle $i$ carries coating mass $m_i$, the coating mass fraction is

$$w=\frac{\sum_i m_i}{NM+\sum_i m_i}=\frac{\bar m}{M+\bar m},\qquad \bar m=\frac1N\sum_i m_i.$$

The individual masses have dropped out; their mean remains. The Ga fraction is $w$ times the Ga mass fraction of Ga2O3, 0.7439, and this constant factor restores no information about the distribution.

Now compare two uniform particles with a pair in which one is bare and the other carries twice the coating:

$$w_{\rm uniform}=\frac{20.03}{143.99+20.03}=0.1221,$$

$$w_{\rm half}=\frac{0+40.06}{2(143.99)+40.06}=0.1221.$$

Both powders contain $0.7439\times0.1221=0.0908$ of their mass as Ga, or 9.085 wt% before rounding the intermediate values. Inverting the half-bare result with the uniform-coat formula returns 5.000 nm, although no particle in that powder has a 5 nm coat. The inferred number is an equivalent uniform thickness: its uniformity was put in by the formula.

**How thick is the hidden coat?**

Doubled mass is not quite doubled thickness. Let a fraction $f$ be bare and let each remaining particle carry $k=1/(1-f)$ times the target mass. Its thickness $t_f$ obeys

$$(R+t_f)^3-R^3=k\left[(R+t)^3-R^3\right].$$

Expand both cubes, divide by $3R^2$, and drop the cubic terms, which are smaller by a further factor of order $t/R$:

$$t_f+\frac{t_f^2}{R}\simeq kt+\frac{kt^2}{R}.$$

To leading order $t_f=kt$. Write $t_f=kt+\delta$ and keep second-order terms. Then $\delta+k^2t^2/R=kt^2/R$, so

$$t_f\simeq kt-k(k-1)\frac{t^2}{R}.$$

The correction is negative because each successive layer covers a larger sphere and therefore contains more material. For $k=2$ the estimate is $10-2(25/250)=9.80$ nm; the full cubic gives 9.81 nm. Doubling the thickness to 10 nm instead would make the total coating mass 1.0200 times the target.

With one quarter bare, the others need 6.62 nm; with three quarters bare, they need 18.93 nm. All these powders have the same Ga content. As $f\to0$, $k\to1$ and the uniform coat is recovered.

**First support: repeated samples agree**

Repeatability would expose the bare particles if samples contained noticeably different proportions of them. Suppose a sample contains $N$ independent units, each coated with probability $1-f$. The number coated, $K$, is binomial, with mean $(1-f)N$ and variance $Nf(1-f)$. The sampled coating-to-core ratio is proportional to $K$, so its relative standard deviation is

$$\frac{\sigma_x}{x}=\frac{\sqrt{Nf(1-f)}}{(1-f)N}=\sqrt{\frac{f}{(1-f)N}}.$$

The analysis reports a fraction of the total mass, $w=x/(1+x)$. For small fluctuations, $dw=dx/(1+x)^2$, and hence

$$\frac{dw}{w}=\frac{1}{1+x}\frac{dx}{x}=(1-w)\frac{dx}{x},\qquad \frac{\sigma_w}{w}\simeq(1-w)\sqrt{\frac{f}{(1-f)N}}.$$

A 10 mg sample holds about $6.1\times10^{10}$ particles. If bare and coated particles are well mixed, $f=1/2$ gives a relative scatter of about $4\times10^{-4}$%. Agreement within 2% cannot detect it.

The independent unit may instead be a clump. Let whole clumps, 100 µm across and 60% filled by particles, be either bare or coated throughout, and let them be mixed at random. If every clump is taken to hold the same number of particles, the sample has about $1.35\times10^4$ units, and the standard deviation is 0.76%. This is inside the reported 2% if that figure bounds each sample's deviation from the mean; if it means the full range, five repeats would exceed it about one time in three. The scatter grows as the clump diameter to the power 3/2, so 200 µm clumps give 2.1%. For 0.1 mg samples $N$ is 100 times smaller and the scatter ten times larger, 7.6%. Small samples can therefore reveal segregation by clumps, provided that the analysis itself keeps its precision. They do not reveal well-mixed bare particles.

**Second support: the surface area is right**

The external area per gram is the mean of $4\pi(R+t_i)^2$ divided by the mean particle mass. That mass is the same in both powders, so the squared outer radii decide. For the uniform powder the square is $R^2+2Rt+t^2$. For the half-bare powder the mean is

$$\frac{R^2+(R+t_f)^2}{2}=R^2+Rt_f+\frac{t_f^2}{2}.$$

Insert $t_f\simeq2t-2t^2/R$. To second order, $Rt_f=2Rt-2t^2$ and $t_f^2/2=2t^2$, so the mean is $R^2+2Rt$. It falls short of the uniform value by $t^2$, a relative difference of about $(t/R)^2=0.04\%$. The full calculation gives 4.9819 m²/g for uniform and 4.9800 m²/g for half-bare powder. For smooth, nonporous spheres of this size, the area measurement has almost no power to separate the two cases.

**Third support: growth is self-limiting**

This support contains a sound idea, but the report has not used it correctly. Self-limitation bounds the growth in one cycle. It does not bound the total thickness when cycles are added until the mass is right.

Take a growth of 0.10 nm per cycle, without nucleation delay. A uniform 5 nm coat needs 50 cycles. If half the powder is never reached, 50 cycles halve the coating-to-core ratio to $0.1391/2=0.0696$, and the Ga content becomes

$$0.7439\times\frac{0.0696}{1.0696}=0.0484,$$

or 4.84 wt%. This is slightly more than half of 9.085 wt%, because the powder's total mass has also fallen. The shortfall would be plain. But 98 cycles bring the reached half to about 9.8 nm and restore the target Ga content. Blending a bare batch with a thickly coated one has the same effect.

The cycle count can repair the argument if it supplies an independent upper limit on each coating mass. Let $m_0$ be the target mass, $m_i\leq cm_0$ the limit, and $\bar m=am_0$ the measured mean. With a fraction $f$ bare, at most $(1-f)N$ particles contribute, so

$$Nam_0=\sum_i m_i\leq(1-f)Ncm_0,\qquad f\leq1-\frac ac.$$

The bound is reached when every coated particle sits at the limit. If $a=1$ and $c=2$, half the powder may be bare. If $a=c=1$, then $\sum_i(m_0-m_i)=0$ with no negative term. Each term must vanish, and every particle carries $m_0$. The correct mean together with a sharp cap does prove equal coating masses; the mean alone does not.

Uncertainty weakens the conclusion. Suppose the true mean may be as low as $0.98m_0$ and the cap as high as $1.10m_0$. The largest permitted bare fraction is then $1-0.98/1.10=10.9\%$. This is an upper bound, not an estimate of what is present. The cap must also hold on the powder itself: growth outside the self-limiting regime, for instance from precursor left by an incomplete purge, invalidates it. And equal mass per particle does not by itself establish equal thickness around each particle.

**A measurement that responds to bare surface**

The missing information can come from a signal that is not proportional to coating mass. X-ray photoelectron spectroscopy detects electrons from the core material, and a coat attenuates them. Here the core signal must come from silicon, because oxygen is present in both materials. The Si 2p and 2s lines lie close to the Ga 3p and 3s lines, so the gallium contribution must first be separated by fitting; gallium intensity mistaken for silicon would imitate bare surface. The effect is large: with tabulated Al Kα cross-sections, Si 2p under a uniform 5 nm coat is only about 1% of Ga 3p, so a 1% error in the gallium fit imitates roughly 7% bare particles; for Si 2s against Ga 3s the figures are about 4% and 2%. Assume straight paths and one attenuation length $\lambda$ in core and coat.

First let $t$ and $\lambda$ be much smaller than $R$. At a surface element whose normal makes angle $\theta$ with the detector direction, set $\mu=\cos\theta$. An electron from depth $z$ in the core travels $(z+t)/\mu$ through solid. Summing over depth gives

$$\int_0^\infty e^{-(z+t)/(\lambda\mu)}dz=\lambda\mu\,e^{-t/(\lambda\mu)}.$$

On a sphere, equal intervals of $\mu$ have equal area. Averaging over the hemisphere that faces the detector and dividing by the bare value yields

$$s(t)=\frac{\int_0^1\mu e^{-t/(\lambda\mu)}d\mu}{\int_0^1\mu\,d\mu}=2E_3(t/\lambda),\qquad E_3(u)=\int_0^1\mu e^{-u/\mu}d\mu.$$

With $\lambda=2.5$ nm, a 5 nm coat gives $s=0.0603$.

For a finite sphere, follow a straight line at distance $b$ from the centre and now define $\mu=\sqrt{1-b^2/R^2}$. The line crosses a core length $2R\mu$ and then a coat length

$$p=\sqrt{(R+t)^2-b^2}-\sqrt{R^2-b^2}=\sqrt{R^2\mu^2+2Rt+t^2}-R\mu.$$

Emission along the core length contributes $\lambda(1-e^{-2R\mu/\lambda})$. Since $b\,db=-R^2\mu\,d\mu$, summing rings of area $2\pi b\,db$ gives

$$S(t)=2\pi R^2\lambda\int_0^1\mu\left(1-e^{-2R\mu/\lambda}\right)e^{-p/\lambda}d\mu.$$

The relative signal $s(t)=S(t)/S(0)$ is 0.0615, so curvature changes the flat result by about 2% here. This value is per particle; per unit projected area it is 0.0591, because coated spheres are larger.

For the half-bare powder, the average is $[1+s(9.81\ \text{nm})]/2=0.5031$. Nearly all of it comes from the bare half. This is 8.19 times the uniform signal, at identical Ga content. Interpreted as one uniform coat, it would imply 1.04 nm, in plain conflict with the 5 nm obtained from mass.

The increase is not peculiar to a half-and-half split. Let $v=(R+t)^3-R^3$, which is proportional to coating mass, and let $r=R+t=(R^3+v)^{1/3}$. Since $dr/dv=1/(3r^2)$,

$$\frac{dp}{dv}=\frac{r}{\sqrt{r^2-b^2}}\,\frac{1}{3r^2}=\frac{1}{3r\sqrt{r^2-b^2}}.$$

This slope is positive and decreases as $v$ grows, so $p''<0$, with primes denoting derivatives with respect to $v$. Therefore

$$\frac{d^2}{dv^2}e^{-p/\lambda}=e^{-p/\lambda}\left[\frac{(p')^2}{\lambda^2}-\frac{p''}{\lambda}\right]>0.$$

The signal is a sum of such terms with positive weights, so it is a strictly convex function of coating mass. Jensen's inequality then says that the average signal is at least the signal at the average mass, with equality when all masses are equal. Within this model, uniform coating gives the lowest core signal at a given mean mass.

How small a bare fraction can be found? Let a fraction $f$ be bare and let the rest be coated equally, at the same mean mass. The coated particles then have $t_f\geq t$, so their signal is at most $s(t)$. The excess over uniform coating is therefore at most

$$f+(1-f)s(t)-s(t)=f[1-s(t)].$$

If $\lambda$ were 3.0 nm instead of 2.5 nm, the uniform signal would be 0.0935 instead of 0.0615. By the bound, $f$ must be at least $0.0320/(1-0.0615)\simeq3.4\%$ to imitate that change; solving with the actual $t_f$ gives 4.0%. Smaller bare fractions are hidden by this uncertainty in $\lambda$. If $\lambda$ may lie anywhere from 2.0 to 3.0 nm, up to about 7% can be hidden, and errors in the film density or in the gallium fit add to this. Half-bare powder is not: for $\lambda$ of 2.0 and 3.0 nm its signal is 0.501 and 0.507.

A raised signal does not identify the kind of unevenness. Suppose each sphere has half its surface bare, with random orientation, and the rest thickly coated. In the flat limit, and if the patches are much wider than the coat is thick, each surface element contributes separately, so the average is again $[1+2E_3(t_f/\lambda)]/2$. Bare particles and such wide bare patches then look alike. With narrower patches, oblique paths cross both bare and coated areas, and the signal moves towards that of a uniform coat.

Imaging individual particles separates these cases. If $n$ particles are picked independently and bare ones are recognized without error, the chance of missing them all is $(1-f)^n$. Requiring this to be at most 0.05 gives

$$n\geq\frac{\ln0.05}{\ln(1-f)}.$$

The inequality reverses on division because $\ln(1-f)$ is negative. Five particles suffice for $f=0.5$, and 59 for $f=0.05$. Neighbours from one clump are not independent picks.

**How close is this to a real powder?**

The densities, growth per cycle and attenuation length are rough values of the right size for oxide films and keV electrons; growth per cycle depends on precursor and temperature. If the film had density 5.9 g/cm³, roughly that of crystalline Ga2O3, the same analysis would imply 4.25 nm instead of 5 nm. That changes the equivalent thickness, not the ambiguity about its distribution. It also moves the uniform photoelectron prediction: at fixed $\lambda=2.5$ nm the signal rises from 0.0615 to 0.089, as much as 3.5% bare particles would produce, and by less if $\lambda$ shortens in the denser film.

The word "doubling" was justified above for cores of equal size. Let the radii be lognormal, $R_i=Re^{\sigma z}$, with $z$ a standard normal variable of density $\phi(z)$ and cumulative distribution $\Phi$. A thin coat of fixed thickness has mass proportional to $R_i^2$. Completing the square gives $\phi(z)e^{2\sigma z}=e^{2\sigma^2}\phi(z-2\sigma)$, so the larger half by number holds a share $\Phi(2\sigma)$ of the coating. Stripping the smaller half and doubling each coat on the larger half multiplies the total by $2\Phi(2\sigma)$, which exceeds one. For $\sigma=0.10$ the full shell calculation gives 1.157; coating the smaller half instead gives 0.843.

Such a size-correlated fault would shift the Ga content if the masses were merely doubled. It can still be hidden by another factor: for the larger half, $2/1.157=1.73$ instead of 2. If bareness is independent of size, doubling preserves the mean in a large sample.

Pores, rough surfaces, elastic electron scattering and detailed shadowing between particles are outside these estimates. The surface measurement also requires that the visible particles represent the whole powder.

**Recommendation**

For equal cores of the stated size, and with the stated densities, the Ga content supports the statement "the mean coating mass equals that of a uniform 5 nm coat". The claim about every sphere should be withdrawn unless further evidence is supplied. The report should state the cycle count and a growth per cycle established independently on this powder, compare the core photoelectron signal with the uniform prediction, and image particles drawn from different clumps. If 98 cycles were used where 50 should have sufficed, the discrepancy needs an explanation before the coating is called uniform. The numerical output below lists the values for the cases compared here.

## Computed values

```
Core diameter: 500 nm; target thickness: 5.0 nm
Core density: 2.2 g/cm3; film: 5.0 g/cm3
Atomic masses Ga, O: 69.723, 15.999 g/mol
Ga mass fraction in Ga2O3: 74.39 %
Core mass per particle: 143.99 fg
Mean coating mass per particle: 20.03 fg
Doubled coating mass: 40.06 fg
Coating/core mass ratio: 0.1391
Coating mass fraction of powder: 12.21 %
Bare %, coated thickness nm, Ga wt %, relative core signal:
  0, 5.00, 9.085, 0.0615
  25, 6.62, 9.085, 0.2709
  50, 9.81, 9.085, 0.5031
  75, 18.93, 9.085, 0.7500
Thickness inferred from half-bare bulk: 5.000 nm
Thin-coat estimate of doubled-mass coat: 9.80 nm
Mass ratio if thickness is doubled instead: 1.0200
Growth per cycle: 0.10 nm
Cycles, uniform / half bare: 50 / 98
Ga, half bare at uniform cycle count: 4.84 wt %
External area, uniform: 4.9819 m2/g
External area, half bare: 4.9800 m2/g
Bare bound, mean 0.98 and cap 1.10: 10.9 %
Attenuation length: 2.5 nm
Half-bare/uniform core signal ratio: 8.19
Apparent uniform thickness from core signal: 1.04 nm
Flat-limit uniform core signal: 0.0603
Core signals at 2.0 nm, uniform/half: 0.0332 / 0.5010
Core signals at 3.0 nm, uniform/half: 0.0935 / 0.5067
Inferred thickness at film density 5.9 g/cm3: 4.25 nm
Lognormal size spread (log standard deviation): 0.10
Total-coat ratio, larger half doubled: 1.157
Total-coat ratio, smaller half doubled: 0.843
Aliquot: 10 mg; particles: 6.10e+10
Clump diameter: 100 um; packing fraction: 0.60
Clumps in aliquot: 1.35e+04
Relative Ga scatter, mixed particles: 3.56e-04 %
Relative Ga scatter, whole clumps: 0.76 %
Same for 0.1 mg aliquots: 7.6 %
Images for 95% detection, 50% bare: 5 particles
Images for 95% detection, 5% bare: 59 particles
```
